# Recovering a charge neutrality level from two crossing Schottky barrier lines: test program

```python
# Result under test: Cowley-Sze barrier curves with different interface-state
# densities D but one neutrality level phi0 (above the valence edge) cross at
# barrier c = Eg - phi0. Without space charge the crossing work function is
# chi + c; depletion charge Q adds (delta/eps_i)*Q(c) to it.
# Energies are in eV, potentials in V, D in eV^-1 m^-2, other internal
# quantities in SI units unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

q = const.e
eps0 = const.epsilon_0
T = 300.0
kT = const.k * T / q
Eg, chi, phi0 = 1.12, 4.05, 0.35
c_true = Eg - phi0
eps_r = 11.7
eps_s = eps_r * eps0
donors = 1e22
Nc = Nv = 3e25
Vn = kT * np.log(Nc / donors)
holes_bulk = Nc * Nv * np.exp(-Eg / kT) / donors
delta = 0.5e-9
D_A, D_B = 1e17, 4e17
noise = 0.010


def state_charge(barrier, D, level, tilt):
    """Charge from thermal occupation of gap states relative to neutrality."""
    fermi = Eg - barrier

    def density(e):
        return 1 + tilt * (e - level) / Eg

    electrons = quad(lambda e: density(e) * expit((fermi - e) / kT),
                     level, Eg)[0]
    empty = quad(lambda e: density(e) * expit((e - fermi) / kT),
                 0, level)[0]
    return -q * D * (electrons - empty)


def space_charge(barrier):
    """Depletion-side charge from the first integral of Poisson's equation."""
    integral = quad(lambda v: 1 - np.exp(-v / kT)
                    + holes_bulk / donors * (np.exp(v / kT) - 1),
                    0, barrier - Vn)[0]
    return np.sqrt(2 * q * eps_s * donors * integral)


def depletion_charge(barrier):
    return np.sqrt(2 * q * eps_s * donors * (barrier - Vn - kT))


def solve_barrier(W, D, level=phi0, tilt=0.0, thick=delta, depleted=True):
    def balance(b):
        charge = state_charge(b, D, level, tilt)
        if depleted:
            charge += space_charge(b)
        return W - chi - b - thick / eps0 * charge
    return brentq(balance, 0.25, 1.10, xtol=1e-12)


def lowering(charge):
    return np.sqrt(q * charge / eps_s / (4 * np.pi * eps_s))


def gamma(D):
    return 1 / (1 + q * D * delta / eps0)


def curve_crossing(first, second):
    W = brentq(lambda w: solve_barrier(w, **first)
               - solve_barrier(w, **second), 4.6, 5.15, xtol=1e-10)
    return W, solve_barrier(W, **first)


def fit_line(x, y):
    xm = x.mean(axis=-1, keepdims=True)
    ym = y.mean(axis=-1, keepdims=True)
    slope = ((x - xm) * (y - ym)).sum(-1) / ((x - xm) ** 2).sum(-1)
    return slope, ym[..., 0] - slope * xm[..., 0]


def fit_crossing(xA, yA, xB, yB):
    SA, aA = fit_line(xA, yA)
    SB, aB = fit_line(xB, yB)
    W = (aB - aA) / (SA - SB)
    return SA, aA, SB, aB, W, aA + SA * W


def undo_lowering(h):
    c = h
    for _ in range(40):
        c = h + lowering(depletion_charge(c))
    return c


metals = np.array([4.2, 4.4, 4.6, 4.8, 5.0])
gA, gB = gamma(D_A), gamma(D_B)

# Ideal line against numerical charge balance with thermal occupation.
for D, g in ((D_A, gA), (D_B, gB)):
    for W in metals:
        numeric = solve_barrier(W, D, depleted=False)
        assert abs(numeric - (g * (W - chi) + (1 - g) * c_true)) < 2e-5

# Crossings of three ideal and three full curves.
W_full = chi + c_true + delta / eps0 * depletion_charge(c_true)
for depleted, W_expected in ((False, chi + c_true), (True, W_full)):
    for D1, D2 in ((D_A, D_B), (5e16, D_B), (5e16, D_A)):
        W, b = curve_crossing(dict(D=D1, depleted=depleted),
                              dict(D=D2, depleted=depleted))
        assert abs(W - W_expected) < 3e-5
        assert abs(b - c_true) < 3e-5

# Image lowering for metal directly on silicon, against the numerical barrier
# top with the depletion field's decrease included. The synthetic thresholds and
# their analysis both assume this direct-contact formula. It leaves out the
# effect of the vacuum-permittivity layer on the image force; with that layer
# the lowering found here does not hold.
field_c = depletion_charge(c_true) / eps_s


def minus_energy(x_nm):
    x = x_nm * 1e-9
    return (q / (16 * np.pi * eps_s * x) + field_c * x
            - q * donors * x**2 / (2 * eps_s))


top = minimize_scalar(minus_energy, bounds=(0.5, 20), method="bounded")
image_c = lowering(depletion_charge(c_true))
assert abs(top.fun - image_c) < 2e-4

# A mismatch of neutrality levels moves the crossing off Schottky-Mott.
mismatch = 0.05
W_bad, b_bad = curve_crossing(
    dict(D=D_A, depleted=False),
    dict(D=D_B, level=phi0 - mismatch, depleted=False))
W_bad_formula = chi + c_true + (1 - gB) * mismatch / (gA - gB)
off_formula = (1 - gA) * (1 - gB) * mismatch / (gA - gB)
assert abs(W_bad - W_bad_formula) < 1e-4
assert abs(W_bad - b_bad - chi - off_formula) < 1e-4


def thresholds(D, **options):
    b = np.array([solve_barrier(W, D, **options) for W in metals])
    return b, b - np.array([lowering(space_charge(v)) for v in b])


barrier_A, clean_A = thresholds(D_A)
barrier_B, clean_B = thresholds(D_B)
clean = fit_crossing(metals, clean_A, metals, clean_B)
bias_clean = Eg - undo_lowering(clean[5]) - phi0
assert abs(bias_clean) < 0.005

# Synthetic measured datasets and their analysis.
rng = np.random.default_rng(1)
data_A = np.round(clean_A + rng.normal(0, noise, metals.size), 3)
data_B = np.round(clean_B + rng.normal(0, noise, metals.size), 3)
SA, aA, SB, aB, W_cross, h_cross = fit_crossing(metals, data_A,
                                                metals, data_B)
c_found = undo_lowering(h_cross)
phi0_found = Eg - c_found
layer_shift = delta / eps0 * depletion_charge(c_found)
chi_found = W_cross - c_found - layer_shift


def predicted_errors(S1, S2, W):
    Sxx = ((metals - metals.mean()) ** 2).sum()
    s = noise * np.sqrt(1 / metals.size + (W - metals.mean()) ** 2 / Sxx)
    return (s, s * np.hypot(S1, S2) / (S1 - S2),
            s * np.hypot(1 - S1, 1 - S2) / (S1 - S2))


s_line, s_level, s_chi = predicted_errors(SA, SB, W_cross)
_, s_level_0, s_chi_0 = predicted_errors(clean[0], clean[2], clean[4])
assert abs(phi0_found - phi0) < 4 * s_level_0 + abs(bias_clean)
assert abs(chi_found - chi) < 4 * s_chi_0 + 0.005

# Random trials test the error formulas.
trials = 30000
shape = (trials, metals.size)
mc = fit_crossing(metals, clean_A + rng.normal(0, noise, shape),
                  metals, clean_B + rng.normal(0, noise, shape))
mc_level, mc_diff = np.std(mc[5]), np.std(mc[4] - mc[5])
assert abs(mc_level / s_level_0 - 1) < 0.08
assert abs(mc_diff / s_chi_0 - 1) < 0.08

# Work-function errors: shared by both processes, or independent.
wf_error = 0.05
u = metals + rng.normal(0, wf_error, shape)
v = metals + rng.normal(0, wf_error, shape)
line_A = gA * (metals - chi) + (1 - gA) * c_true
line_B = gB * (metals - chi) + (1 - gB) * c_true
assert np.max(np.abs(fit_crossing(u, line_A, u, line_B)[5] - c_true)) < 1e-8
shared = np.std(fit_crossing(u, clean_A, u, clean_B)[5])
separate = np.std(fit_crossing(u, clean_A, v, clean_B)[5])
assert shared < separate / 3

# Energy-dependent densities: actual crossing and straight-line fit bias.
_, b_tilt = curve_crossing(dict(D=D_A, tilt=1.0), dict(D=D_B, tilt=-1.0))
assert abs(b_tilt - c_true) < 0.003
tilt_A = thresholds(D_A, tilt=1.0)[1]
tilt_B = thresholds(D_B, tilt=-1.0)[1]
bias_tilt = Eg - undo_lowering(
    fit_crossing(metals, tilt_A, metals, tilt_B)[5]) - phi0
thick_B = 0.7e-9
other_B = thresholds(D_B, thick=thick_B)[1]
bias_thick = Eg - undo_lowering(
    fit_crossing(metals, clean_A, metals, other_B)[5]) - phi0

# Sizes of other neglected effects.
mass = 0.26 * const.m_e
E00 = const.hbar / 2 * np.sqrt(donors / (mass * eps_s))
layer_barrier = 1.0
attenuation = 2 * delta * np.sqrt(2 * const.m_e * q * layer_barrier) / const.hbar
surface_holes = Nv * np.exp(-(Eg - barrier_A.max()) / kT)
drops = np.concatenate([metals - chi - barrier_A, metals - chi - barrier_B])
layer_field = np.max(np.abs(drops)) / delta

print(f"T = {T:.0f} K, kT = {kT:.5f} eV")
print(f"Eg = {Eg:.2f} eV, chi = {chi:.2f} eV, true phi0 = {phi0:.3f} eV")
print(f"relative permittivity: silicon {eps_r:.1f}, layer 1.0")
print(f"donors = {donors/1e6:.1e} cm^-3, Nc = Nv = {Nc/1e6:.1e} cm^-3")
print(f"Vn = {Vn:.4f} V, layer thickness = {delta*1e9:.2f} nm")
for name, D, g in (("A", D_A, gA), ("B", D_B, gB)):
    print(f"{name}: D = {D/1e4:.1e} eV^-1 cm^-2, "
          f"qD*delta/eps_i = {1/g-1:.4f}, gamma = {g:.4f}")
print(f"ideal crossing: phi_M = {chi+c_true:.3f} eV, barrier = {c_true:.3f} eV")
print(f"full-model crossing before image lowering: phi_M = {W_full:.4f} eV")
print(f"depletion charge at c = {depletion_charge(c_true)*100:.4f} uC/cm2")
print(f"surface field at c = {field_c/1e8:.4f} MV/cm")
print(f"direct-contact image lowering at c: formula {image_c*1e3:.2f} meV, "
      f"numerical {top.fun*1e3:.2f} meV")
print("data: phi_M (eV), threshold A (eV), threshold B (eV)")
for W, yA, yB in zip(metals, data_A, data_B):
    print(f"  {W:.1f}  {yA:.3f}  {yB:.3f}")
print(f"means: phi_M {metals.mean():.2f}, A {data_A.mean():.4f}, "
      f"B {data_B.mean():.4f} eV")
dx = metals - metals.mean()
print(f"sums: Sxx {np.sum(dx**2):.3f}, SxA {np.sum(dx*data_A):.4f}, "
      f"SxB {np.sum(dx*data_B):.4f} eV^2")
print(f"fit A: slope {SA:.4f}, intercept {aA:.4f} eV")
print(f"fit B: slope {SB:.4f}, intercept {aB:.4f} eV")
print(f"fitted crossing: phi_M = {W_cross:.4f} eV, h = {h_cross:.4f} eV")
print(f"image correction = {(c_found-h_cross)*1e3:.2f} meV, "
      f"c = {c_found:.4f} eV")
print(f"recovered phi0 = {phi0_found:.4f} eV = {phi0_found*1e3:.1f} meV")
print(f"phi0 without image correction = {Eg-h_cross:.4f} eV")
print(f"depletion shift of phi_M = {layer_shift*1e3:.2f} meV")
print(f"recovered chi = {chi_found:.4f} eV")
print(f"assumed threshold noise = {noise*1e3:.0f} meV")
print(f"errors from fitted slopes: line {s_line*1e3:.1f}, "
      f"h {s_level*1e3:.1f}, phi_M-h {s_chi*1e3:.1f} meV")
print(f"model-slope error of h: formula {s_level_0*1e3:.2f}, "
      f"trials {mc_level*1e3:.2f} meV")
print(f"model-slope error of phi_M-h: formula {s_chi_0*1e3:.2f}, "
      f"trials {mc_diff*1e3:.2f} meV")
print(f"noise-free straight-fit bias in phi0 = {bias_clean*1e3:.2f} meV")
print(f"work-function error = {wf_error*1e3:.0f} meV; resulting error in h:")
print(f"  shared {shared*1e3:.2f} meV, independent {separate*1e3:.2f} meV")
print(f"level mismatch c_B-c_A = {mismatch*1e3:.0f} meV, ideal crossing:")
print(f"  phi_M {W_bad:.4f} eV, barrier {b_bad:.4f} eV, "
      f"off Schottky-Mott {(W_bad-b_bad-chi)*1e3:.1f} meV")
print("tilted D: D(E)/D = 1 + t*(E-phi0)/Eg, t = +1 in A, -1 in B")
print(f"  true crossing barrier {b_tilt:.4f} eV, "
      f"fit bias in phi0 {bias_tilt*1e3:.2f} meV")
print(f"B layer {thick_B*1e9:.1f} nm: fit bias in phi0 {bias_thick*1e3:.2f} meV")
print(f"largest layer field = {layer_field/1e8:.2f} MV/cm")
print(f"largest surface-hole/donor ratio = {surface_holes/donors:.4f}")
print(f"donor/Nc ratio = {donors/Nc:.2e}")
print(f"tunnelling E00 = {E00*1e3:.3f} meV, E00/kT = {E00/kT:.4f} "
      f"(mass {mass/const.m_e:.2f} m_e)")
print(f"{layer_barrier:.0f} eV layer barrier, free mass: current-based "
      f"barrier too high by {kT*attenuation:.3f} eV")
print("checks complete")
```

Output:

```
T = 300 K, kT = 0.02585 eV
Eg = 1.12 eV, chi = 4.05 eV, true phi0 = 0.350 eV
relative permittivity: silicon 11.7, layer 1.0
donors = 1.0e+16 cm^-3, Nc = Nv = 3.0e+19 cm^-3
Vn = 0.2070 V, layer thickness = 0.50 nm
A: D = 1.0e+13 eV^-1 cm^-2, qD*delta/eps_i = 0.9048, gamma = 0.5250
B: D = 4.0e+13 eV^-1 cm^-2, qD*delta/eps_i = 3.6190, gamma = 0.2165
ideal crossing: phi_M = 4.820 eV, barrier = 0.770 eV
full-model crossing before image lowering: phi_M = 4.8438 eV
depletion charge at c = 0.0422 uC/cm2
surface field at c = 0.0408 MV/cm
direct-contact image lowering at c: formula 22.40 meV, numerical 22.34 meV
data: phi_M (eV), threshold A (eV), threshold B (eV)
  4.2  0.423  0.615
  4.4  0.529  0.648
  4.6  0.626  0.701
  4.8  0.712  0.742
  5.0  0.837  0.784
means: phi_M 4.60, A 0.6254, B 0.6980 eV
sums: Sxx 0.400, SxA 0.2022, SxB 0.0864 eV^2
fit A: slope 0.5055, intercept -1.6999 eV
fit B: slope 0.2160, intercept -0.2956 eV
fitted crossing: phi_M = 4.8508 eV, h = 0.7522 eV
image correction = 22.45 meV, c = 0.7746 eV
recovered phi0 = 0.3454 eV = 345.4 meV
phi0 without image correction = 0.3678 eV
depletion shift of phi_M = 23.95 meV
recovered chi = 4.0522 eV
assumed threshold noise = 10 meV
errors from fitted slopes: line 6.0, h 11.3, phi_M-h 19.1 meV
model-slope error of h: formula 10.97, trials 11.01 meV
model-slope error of phi_M-h: formula 18.36, trials 18.34 meV
noise-free straight-fit bias in phi0 = 0.01 meV
work-function error = 50 meV; resulting error in h:
  shared 0.01 meV, independent 15.83 meV
level mismatch c_B-c_A = 50 meV, ideal crossing:
  phi_M 4.9470 eV, barrier 0.8367 eV, off Schottky-Mott 60.3 meV
tilted D: D(E)/D = 1 + t*(E-phi0)/Eg, t = +1 in A, -1 in B
  true crossing barrier 0.7684 eV, fit bias in phi0 3.40 meV
B layer 0.7 nm: fit bias in phi0 2.30 meV
largest layer field = 9.63 MV/cm
largest surface-hole/donor ratio = 0.0910
donor/Nc ratio = 3.33e-04
tunnelling E00 = 1.065 meV, E00/kT = 0.0412 (mass 0.26 m_e)
1 eV layer barrier, free mass: current-based barrier too high by 0.132 eV
checks complete
```
